# Symmetry blocks and irrep labels for LAPW at the diamond X point

Suppose the Hamiltonian matrix $H$ and the overlap matrix $S$ both commute with a set of unitary matrices $O(g)$. If the basis is arranged so that $O(g)=\bigoplus_\alpha D^\alpha(g)\otimes 1_{n_\alpha}$, where irreducible representation (irrep) $\alpha$ has dimension $d_\alpha$ and occurs $n_\alpha$ times, Schur's lemma leaves one possible form:

$$H=\bigoplus_\alpha 1_{d_\alpha}\otimes h^\alpha,\qquad S=\bigoplus_\alpha 1_{d_\alpha}\otimes s^\alpha .$$

One problem of size $N=\sum_\alpha d_\alpha n_\alpha$ becomes one problem of size $n_\alpha$ per irrep, and each eigenvalue of block $\alpha$ occurs $d_\alpha$ times. What remains is to find the right $O(g)$, the right $D^\alpha$ and a cheap basis. In the example below, where some operations carry fractional translations and $k$ lies on the zone boundary, the obvious choice goes wrong for each. When all operations can be chosen without fractional translations, plain index permutations and point-group irreps do suffice.

## The crystal and the LAPW matrices

The crystal has the diamond structure, with atoms at $0$ and $f=\frac a4(1,1,1)$ in an fcc cell of volume $\Omega=a^3/4$. Spin is left out. Spheres of radius $\rho$ surround the atoms; the potential is spherical inside them and zero outside. Hartree atomic units are used. The wave vector is $k=\frac{2\pi}a(0,0,1)$, the point X, and $K=k+G$. Triples of integers for $K$ are in units of $2\pi/a$.

Outside the spheres $\phi_K=\Omega^{-1/2}e^{iK\cdot r}$. At $r=\tau+s$ in the sphere of site $\tau$, the Rayleigh expansion of this wave has its radial factor $j_l(Ks)$ replaced:

$$\phi_K=\frac{e^{iK\cdot\tau}}{\sqrt\Omega}\sum_l(2l+1)i^l\,[a_l^Ku_l(s)+b_l^K\dot u_l(s)]\,P_l(\hat K\cdot\hat s).$$

Here $u_l$ solves the radial equation $h_lu_l=\varepsilon u_l$ at the linearization energy $\varepsilon$, and $\dot u_l=\partial u_l/\partial\varepsilon$. Differentiating the equation gives $h_l\dot u_l=\varepsilon\dot u_l+u_l$. With weight $s^2$, $u_l$ is normalized and orthogonal to $\dot u_l$, and $N_l=\int\dot u_l^2s^2ds$.

Multiply the second equation by $u_l$, the first by $\dot u_l$, subtract and integrate. The right side gives 1, and the kinetic terms leave a boundary term:

$$-\tfrac12\rho^2(u_l\dot u_l'-u_l'\dot u_l)=1 .$$

All functions here are taken at $\rho$. Let $J_K=j_l(K\rho)$ and $J_K'=Kj_l'(K\rho)$. Matching value and slope means $a u+b\dot u=J_K$ and $a u'+b\dot u'=J_K'$. The determinant is $-2/\rho^2$, so

$$a_l^K=\tfrac12\rho^2(\dot u_lJ_K'-\dot u_l'J_K),\qquad b_l^K=\tfrac12\rho^2(u_l'J_K-u_lJ_K').$$

For two waves $K,Q$ put $q=Q-K$ and $F=1+e^{iq\cdot f}$. A plane wave integrated over a sphere gives $4\pi\rho^3j_1(q\rho)/(q\rho)$, so the region outside the spheres contributes

$$U_{KQ}=\delta_{KQ}-F\,\frac{4\pi\rho^3}{\Omega}\frac{j_1(q\rho)}{q\rho},$$

where $j_1(x)/x\to\frac13$ at $x=0$. Inside, $\int P_l(\hat K\cdot\hat s)P_{l'}(\hat Q\cdot\hat s)\,d\hat s=\delta_{ll'}\frac{4\pi}{2l+1}P_l(\hat K\cdot\hat Q)$. With $C_l=\frac{4\pi(2l+1)}\Omega P_l(\hat K\cdot\hat Q)$,

$$S_{KQ}=U_{KQ}+F\sum_lC_l(a^Ka^Q+N_lb^Kb^Q),$$

$$H_{KQ}=\tfrac12K\!\cdot\!Q\,U_{KQ}+F\sum_lC_l\big[\varepsilon(a^Ka^Q+N_lb^Kb^Q)+a^Kb^Q+\tfrac12\rho^2J_KJ_Q'\big].$$

The kinetic energy is $\frac12\int\nabla\phi_K^*\cdot\nabla\phi_Q$ everywhere. Integrating by parts inside the sphere gives the radial Hamiltonian plus the surface term $\frac12\rho^2J_KJ'_Q$. That term makes $H$ Hermitian: inserting the matching equations,

$$\tfrac12\rho^2(J_KJ_Q'-J_QJ_K')=\tfrac12\rho^2(a^Kb^Q-a^Qb^K)(u\dot u'-u'\dot u)=-(a^Kb^Q-a^Qb^K),$$

which cancels the antisymmetric part of $a^Kb^Q$.

## First failure: permuting the indices

A symmetry operation $g=\{R|t\}$ sends $r$ to $Rr+t$. The first idea is to let it permute the indices, $K\to RK$. Inversion shows the defect. It changes $q$ to $-q$ and hence $F$ to $F^*$. For $q=(1,1,1)$, $q\cdot f=3\pi/2$ and $F=1-i$, so the matrix element changes.

The remedy is to transform the function, $(g\phi)(r)=\phi(g^{-1}r)$ with $g^{-1}r=R^{-1}(r-t)$. Outside the spheres,

$$e^{iK\cdot R^{-1}(r-t)}=e^{iRK\cdot(r-t)}=e^{-iRK\cdot t}\,e^{iRK\cdot r}.$$

Inside, let $r=\sigma+s$ lie in the sphere of site $\sigma$. Then $g^{-1}r=R^{-1}(\sigma-t)+R^{-1}s$ lies in the sphere of an equivalent site. Its site phase is $e^{iRK\cdot\sigma}e^{-iRK\cdot t}$, and $\hat K\cdot R^{-1}\hat s=\widehat{RK}\cdot\hat s$. The coefficients $a_l^K,b_l^K$ depend on $|K|$ alone. If equivalent atoms have equal spheres and radial functions, the same factor therefore appears in both regions:

$$O(g)\phi_K=e^{-iRK\cdot t}\,\phi_{RK}.$$

This holds for each $l$ separately, so truncating the sum over $l$ does no harm. On coefficient vectors $O(g)$ is a permutation times phases, hence unitary, and invariance of the integrals gives $O^\dagger HO=H$ and $O^\dagger SO=S$.

The basis must also contain every $RK$. Since $|RK|=|K|$, a cutoff on $|k+G|$ ensures this, but a cutoff on $|G|$ does not.

## Second failure: the point-group character table

The operations needed take $k$ to itself up to a reciprocal-lattice vector. Because $(0,0,2)$ is such a vector, $k\to-k$ is allowed, and 16 signed permutation matrices qualify. In eight of them the product of the three signs is $+1$. Then $Rf-f$ has entries $-a/2$ in an even number of places, which is a lattice vector, so $\{R|0\}$ is a symmetry. These eight form the group $D_{2d}$. The other eight are $I\{R|0\}=\{-R|f\}$ with $I=\{-1|f\}$, which exchanges the two atoms.

It is tempting to use the ordinary irreps of the 16 rotational parts. But a product of two chosen operations can differ from the chosen third one by a lattice translation $T$, and a translation multiplies every $\phi_K$ by $e^{-iK\cdot T}=e^{-ik\cdot T}$. Thus

$$O(g)O(h)=\omega(g,h)\,O(gh),\qquad \omega=e^{-ik\cdot T},$$

where $gh$ denotes the chosen representative. For $R$ in $D_{2d}$, $\{R|0\}I=\{-R|Rf\}$ while $I\{R|0\}=\{-R|f\}$. They differ by $T=Rf-f$ with $T_z=(R_{zz}-1)a/4$, which is $0$ or $-a/2$. The phase is $1$ or $-1$, equal to $R_{zz}$:

$$O(R)O(I)=R_{zz}\,O(I)O(R),\qquad O(I)^2=1 .$$

One-dimensional irreps are impossible, since numbers commute and some $R_{zz}$ are $-1$. Every level at X is therefore at least twofold degenerate.

The relation also yields the irreps. Let $M_R$ be the $xy$ block of $R$. The irreps of $D_{2d}$ are $1$, $R_{zz}$, $\det M_R$, $R_{zz}\det M_R$ and the two-dimensional $M_R$; the squared dimensions add to 8. If $v$ belongs to a one-dimensional irrep $\Gamma$, then $O(I)v$ belongs to $R_{zz}\Gamma$. This pairs the first four:

- $X_1$: $D(R)=\mathrm{diag}(1,R_{zz})$, $D(I)=\sigma_x$.
- $X_2$: $D(R)=\det M_R\,\mathrm{diag}(1,R_{zz})$, $D(I)=\sigma_x$.

For $D(R)=M_R$, the mirror $x\leftrightarrow y$ has $M=\sigma_x$ and $R_{zz}=1$, so $D(I)$ commutes with $\sigma_x$. The twofold rotation about $x$ has $M=\sigma_z$ and $R_{zz}=-1$, so $D(I)$ anticommutes with $\sigma_z$. Only a multiple of $\sigma_x$ does both, and $D(I)^2=1$ fixes it up to sign. These two operations generate $D_{2d}$, so there are no further conditions:

- $X_3$: $D(R)=M_R$, $D(I)=+\sigma_x$.
- $X_4$: $D(R)=M_R$, $D(I)=-\sigma_x$.

The remaining matrices are $D(IR)=D(I)D(R)$. Since $4\cdot2^2=16$, the list is complete. With $m,m'$ the mirrors $x\leftrightarrow y$ and $x\leftrightarrow-y$, and $c=Im$, $c'=Im'$ the twofold rotations about $[1\bar10]$ and $[110]$ combined with $f$, the characters are

| | $E$ | $C_{2z}$ | $m$ | $m'$ | $c$ | $c'$ |
|---|---|---|---|---|---|---|
| $X_1$ | 2 | 2 | 2 | 2 | 0 | 0 |
| $X_2$ | 2 | 2 | −2 | −2 | 0 | 0 |
| $X_3$ | 2 | −2 | 0 | 0 | 2 | −2 |
| $X_4$ | 2 | −2 | 0 | 0 | −2 | 2 |

and zero for the other ten operations. The names are defined by this table. Replacing $t=f$ by $f+T$ with $e^{-ik\cdot T}=-1$ would reverse the last two columns, so a label has meaning only together with the chosen translations.

## Projectors that respect the phases

Define, with $d=2$ and $|G|=16$ the number of operations (in sums over $g$, $|G|$ always means this number, not the length of a reciprocal-lattice vector),

$$P^\alpha_{ij}=\frac d{|G|}\sum_gD^\alpha_{ij}(g)^*\,O(g).$$

Since $D(h)D(g)=\omega D(hg)$ and $D$ is unitary, $D_{ij}(g)^*=\omega^*\sum_kD_{ki}(h)D_{kj}(hg)^*$. In $O(h)P_{ij}$ this $\omega^*$ meets the $\omega$ from $O(h)O(g)$, and they cancel:

$$O(h)P^\alpha_{ij}=\sum_kD^\alpha_{ki}(h)P^\alpha_{kj}.$$

Orthogonality survives for the same reason. The matrix $A=\sum_gD^\alpha(g)^\dagger XD^\beta(g)$ obeys $D^\alpha(h)^\dagger AD^\beta(h)=A$, because the factors are equal for $\alpha$ and $\beta$. By Schur's lemma $A$ vanishes for $\alpha\ne\beta$ and is $(|G|/d)\,\mathrm{tr}X$ times the unit matrix for $\alpha=\beta$. Choosing $X$ with a single nonzero element $ik$,

$$\sum_gD^\alpha_{ij}(g)^*D^\beta_{kl}(g)=\frac{|G|}d\delta_{\alpha\beta}\delta_{ik}\delta_{jl}.$$

Using both results, $P^\alpha_{ij}P^\beta_{kl}=\delta_{\alpha\beta}\delta_{jk}P^\alpha_{il}$. Also $P_{ij}^\dagger=P_{ji}$, since $O(g)^\dagger=\omega^*O(g^{-1})$ and $D_{ij}(g)=\omega D_{ji}(g^{-1})^*$ with $\omega=\omega(g,g^{-1})$. Finally $\sum_{\alpha i}P^\alpha_{ii}=1$, because each column of the character table except that of $E$ sums to zero.

As $H$ commutes with every $P$, $\langle P^\alpha_{ii}v|H|P^\beta_{jj}w\rangle=\langle v|HP^\alpha_{ii}P^\beta_{jj}w\rangle$ vanishes unless irrep and row agree. For $v,w$ in row 1, the partners $P_{21}v,P_{21}w$ give $\langle v|HP_{12}P_{21}w\rangle=\langle v|Hw\rangle$. Partner rows have equal blocks, so row 1 suffices. The same holds for $S$.

## Third failure: diagonalizing the projector

Finding the range of $P_{11}$ by diagonalizing an $N\times N$ matrix would spend the saving. But $O(g)$ mixes only the waves $RK_0$ of one star. Inserting $\sum P_{jj}=1$ to the right of $O(g)$ gives $P_{11}O(g)=\sum_jD_{1j}(g)P_{1j}$, so row 1 of a star is spanned by the two vectors $P_{1j}|K_0\rangle$. For any row $i$ their scalar products are

$$W_{jj'}=\langle K_0|P_{jj'}|K_0\rangle=\frac d{|G|}\sum_{g:\,RK_0=K_0}D_{jj'}(g)^*e^{-iK_0\cdot t}.$$

Here the bracket is the ordinary product of coefficient vectors. Each eigenvector $c$ of $W$ with eigenvalue $w>0$ gives the normalized vector $w^{-1/2}\sum_jc_jP_{ij}|K_0\rangle$. A $2\times2$ problem per star and irrep is all that is needed.

Take $K_0=(1,1,0)$. It is fixed by $E$, $m$, $c'$ and $\{m_z|f\}=IC_{2z}$. The last two carry $e^{-iK_0\cdot f}=e^{-i\pi}=-1$. Hence

$$\begin{aligned}
X_1:&\quad W=\tfrac18(1+1-\sigma_x-\sigma_x)=\tfrac14(1-\sigma_x),\\
X_2:&\quad W=\tfrac18(1-1+\sigma_x-\sigma_x)=0,\\
X_3:&\quad W=\tfrac18(1+\sigma_x+1+\sigma_x)=\tfrac14(1+\sigma_x),\\
X_4:&\quad W=\tfrac18(1+\sigma_x-1-\sigma_x)=0.
\end{aligned}$$

The nonzero eigenvalues are $\frac12$, so the star contains $X_1$ and $X_3$ once each. For $X_1$, $c=(1,-1)/\sqrt2$. In the order $(1,1,0),(1,\bar1,0),(\bar1,1,0),(\bar1,\bar1,0)$, the projections are $P_{11}K_0=\frac14(1,1,1,1)$ and $P_{12}K_0=-\frac14(1,1,1,1)$. The normalized combination is $\frac12(1,1,1,1)$, and its partner is $\frac12(-1,1,1,-1)$. For $X_3$ the rows are $\frac12(1,1,-1,-1)$ and $\frac12(1,-1,1,-1)$, with the signs of $x$ and $y$.

Taking the trace of $P_{ii}$ and summing over $i$ gives the block sizes in advance:

$$n_\alpha=\frac1{|G|}\sum_g\chi_\alpha(g)^*\sum_{K:\,RK=K}e^{-iK\cdot t}.$$

## Labels for a full diagonalization

Eigenvectors from an unsymmetrized program can still be labelled. Within a degenerate level they are arbitrary mixtures, so single vectors need not have a definite row; the trace is unaffected by mixing. With $c_n^\dagger Sc_m=\delta_{nm}$ and $O(g)c_m=\sum_nc_nD_{nm}(g)$,

$$\chi(g)=\sum_nc_n^\dagger S\,O(g)c_n,\qquad m_\alpha=\frac1{|G|}\sum_g\chi_\alpha(g)^*\chi(g).$$

The metric $S$ appears because the eigenvectors are normalized with it. Since $O(g)$ is unitary on coefficient vectors, vectors of the level orthonormalized in the ordinary product give the same characters without $S$. The sum over $n$ must include the whole degenerate level.

## A model crystal

Let $a=10$ bohr, $\rho=2$ bohr, the potential be $-0.5$ hartree inside the spheres, $\varepsilon=0.45$ hartree and $l\le12$. Up to normalization, the functions $u_l$ are then spherical Bessel functions, and $\dot u_l$ follows by differentiating with respect to energy. The cutoff $|K|^2\le30$ in units of $(2\pi/a)^2$, or $\rho K_{\max}=6.88$, gives 190 LAPWs.

If the phases are omitted, an index permutation changes elements of $H$ by up to 0.57 hartree. If the same numerical cutoff is put on $|G|$, 45 of the 169 waves have an image outside the set, and the largest splitting among the seven lowest doublets is 1.8 mHa (millihartree). With the cutoff on $|k+G|$ it is at rounding level.

The block sizes for $X_1$ to $X_4$ are 32, 17, 24 and 22, and $2(32+17+24+22)=190$. If diagonalization costs the cube of the size, the saving is

$$\frac{190^3}{32^3+17^3+24^3+22^3}=\frac{6859000}{62153}\approx110 .$$

Four equal blocks of size $N/8$ would give 128.

The lowest level has characters $2,2,2,2,0,0$ in the order of the table. Thus $m_{X_1}=\frac1{16}(4\cdot4)=1$ and $m_{X_3}=\frac1{16}(4-4)=0$: it is $X_1$. For comparison, the same potential was diagonalized in 1388 plane waves ($|K|^2\le121$), labelled by characters with $S=1$. In the table, $\Delta$ is the LAPW energy minus the plane-wave energy, and $\Delta_0$ is the same difference with $\varepsilon$ moved to the plane-wave energy of that level.

| Level | $E$ (hartree) | $\Delta$ (mHa) | $\Delta_0$ (mHa) |
|---|---|---|---|
| $X_1$ | −0.029 | 2.38 | −0.04 |
| $X_3$ | 0.252 | 0.04 | 0.01 |
| $X_1$ | 0.268 | 0.08 | 0.06 |
| $X_1$ | 0.762 | 0.30 | 0.07 |
| $X_4$ | 0.778 | 0.20 | 0.07 |
| $X_3$ | 0.838 | 0.28 | 0.19 |
| $X_2$ | 0.897 | 0.35 | 0.29 |

The range is $-0.8$ to $24.4$ eV. The stars with $|K|^2=1$, 2 and 5 contain $X_1$; $X_1+X_3$; and all four irreps once. The seven levels have this same content.

Symmetry does not remove the linearization error. At an energy $\varepsilon+\delta$ the true radial function is $u+\delta\dot u+O(\delta^2)$. A combination of $u$ and $\dot u$ with its value and slope at the sphere therefore misses it by $O(\delta^2)$, and, if the set of plane waves were complete, the variational principle would make the energy error $O(\delta^4)$. For the lowest level, offsets of $\pm0.2$ and $\pm0.4$ hartree raise the energy by 0.063 and 0.807 mHa, averaged over the two signs. The apparent power is $\log_2(0.807/0.063)\approx3.7$. It falls at smaller offsets: $\pm0.05$ and $\pm0.1$ hartree give 0.0014 and 0.0077 mHa, a power of 2.4. The four values follow roughly $0.5\,\delta^2+27\,\delta^4$ mHa with $\delta$ in hartree, so in this finite basis a small quadratic term dominates below about 0.14 hartree and the quartic term above it. The quadratic term comes from the finite set of plane waves: with the cutoff raised to $|K|^2\le60$ (468 LAPWs), its coefficient falls from 0.5 to about 0.02, while the quartic coefficient only drops from 27 to about 22.

What remains in $\Delta_0$ combines the cutoff errors of both bases, and these were not separated. Plane-wave energies are upper bounds, and so are LAPW energies apart from the truncation at $l\le12$. The negative entry comes from the reference: raising the limit to $l\le16$ changes the LAPW energies by less than 0.001 mHa, while 2778 plane waves lower the reference for the lowest level by 0.04 mHa and make the entry positive. They lower the references of the seven levels by 0.02 to 0.06 mHa (the second entry of $\Delta_0$ becomes 0.07), and 468 LAPWs put the lowest level 0.085 mHa below the 1388-wave value, so $\Delta$ and $\Delta_0$ are uncertain by up to about 0.1 mHa as measures of the LAPW error. The close agreement at one fixed $\varepsilon$ depends on the model. With a well twice as deep and $\varepsilon=0.3$ hartree, the lowest level differed by 20 mHa. This is linearization error: with $\varepsilon$ moved to that level the difference is $-0.1$ mHa. Levels spread over a wide range can require more than one linearization energy. The blocks and labels are unaffected, provided equivalent atoms share the same radial functions.
